# The cubic crystal field referred to a threefold axis: verification in Python

```python
# Result under test (Stevens normalisation, site symmetry O, Td or Oh):
#   z fourfold : H = B4 (O40 + 5 O44) + B6 (O60 - 21 O64)
#   z threefold, x in a plane holding z and a cube axis:
#     H = -(2/3) B4 [O40 - s 20 sqrt2 O43] + (16/9) B6 [O60 + s (35 sqrt2/4) O63 + (77/8) O66]
#   s = +1 (-1) if a cube half-axis with z>0 projects on +x (-x).
#   Turning x by phi about z: B^q -> B^q cos(q phi), B^-q = -B^q sin(q phi).
# p[k,q]: harmonic Stevens polynomials (q<0: sine type); O_kq: their symmetrised J operators.
# K4, K6: cubic invariants. A frame is a matrix R whose rows are the new axes.
import itertools
from math import factorial
from functools import lru_cache
import numpy as np, sympy as sp
from scipy.special import lpmv, eval_legendre
from scipy import constants as sc

rng = np.random.default_rng(1)
x, y, z, t = sp.symbols('x y z t', real=True)
r2 = x**2 + y**2 + z**2
lap = lambda f: sp.expand(sum(sp.diff(f, v, 2) for v in (x, y, z)))
p = {}
for k in (4, 6):
    for q in range(k + 1):
        f = sp.Poly(sp.diff(sp.legendre(k, t), t, q), t).primitive()[1]
        hom = sum(c * z**n * r2**((k - q - n) // 2) for (n,), c in f.terms())
        wq = sp.expand((x + sp.I * y)**q)
        p[k, q] = sp.expand(hom * sp.re(wq))
        if q:
            p[k, -q] = sp.expand(hom * sp.im(wq))
assert all(lap(f) == 0 for f in p.values())
rew = lambda q: sp.re(sp.expand((x + sp.I * y)**q))
typed = {(4, 0): 35*z**4 - 30*z**2*r2 + 3*r2**2, (4, 3): z*rew(3), (4, 4): rew(4),
         (6, 0): 231*z**6 - 315*z**4*r2 + 105*z**2*r2**2 - 5*r2**3,
         (6, 3): (11*z**3 - 3*z*r2)*rew(3), (6, 4): (11*z**2 - r2)*rew(4), (6, 6): rew(6)}
assert all(sp.expand(p[key] - f) == 0 for key, f in typed.items())
K = {4: p[4, 0] + 5*p[4, 4], 6: p[6, 0] - 21*p[6, 4]}
S4 = x**4 + y**4 + z**4
assert sp.expand(K[4] - (20*S4 - 12*r2**2)) == 0
assert sp.expand(K[6] - (1848*x**2*y**2*z**2 + 84*r2*S4 - 68*r2**3)) == 0

# number of invariants of the groups O and T, from characters
def invariants(k, only_even):
    chis = []
    for perm in itertools.permutations(range(3)):
        P = np.eye(3)[list(perm)]
        if only_even and np.linalg.det(P) < 0:
            continue
        for sg in itertools.product((1, -1), repeat=3):
            g = np.diag(sg) @ P
            if np.linalg.det(g) > 0:
                th = np.arccos(np.clip((np.trace(g) - 1) / 2, -1, 1))
                chis.append(1 + 2*sum(np.cos(m*th) for m in range(1, k + 1)))
    return np.mean(chis)
nO = [invariants(k, False) for k in (2, 4, 6)]
nT = [invariants(k, True) for k in (2, 4, 6)]
assert np.allclose(nO, [0, 1, 1]) and np.allclose(nT, [0, 1, 2])
print("invariants k=2,4,6: group O", np.round(nO).astype(int), " group T", np.round(nT).astype(int))

# exact identity and sample-point values
s2, Q = sp.sqrt(2), sp.Rational
for s in (1, -1):
    ez = sp.Matrix([1, 1, 1]) / sp.sqrt(3)
    ex = s * sp.Matrix([-1, -1, 2]) / sp.sqrt(6)
    ey = ez.cross(ex)
    old = ex*x + ey*y + ez*z
    sub = dict(zip((x, y, z), old))
    rot = lambda f: sp.expand(f.subs(sub, simultaneous=True))
    assert sp.expand(rot(K[4]) + Q(2, 3)*(p[4, 0] - s*20*s2*p[4, 3])) == 0
    assert sp.expand(rot(K[6]) - Q(16, 9)*(p[6, 0] + s*35*s2/4*p[6, 3] + Q(77, 8)*p[6, 6])) == 0
    if s == 1:
        at = lambda f, v: sp.simplify(f.subs(dict(zip((x, y, z), v))))
        for name, v in (("[111]", ez), ("new y axis", ey), ("[001]", sp.Matrix([0, 0, 1]))):
            vn = [sp.simplify(e.dot(v)) for e in (ex, ey, ez)]
            print(name, ": K4 =", at(K[4], v), " K6 =", at(K[6], v), " new coords", vn)
            print("   p40,p43,p60,p63,p66 =",
                  [at(p[key], vn) for key in ((4, 0), (4, 3), (6, 0), (6, 3), (6, 6))])

# numerical expansion in the complete basis of 2k+1 polynomials
pn = {key: sp.lambdify((x, y, z), f, 'numpy') for key, f in p.items()}
Kn = {k: sp.lambdify((x, y, z), f, 'numpy') for k, f in K.items()}
pts = rng.normal(size=(80, 3)); pts /= np.linalg.norm(pts, axis=1)[:, None]
def fit(k, func, R):
    qs = list(range(-k, k + 1))
    A = np.array([pn[k, q](*pts.T) for q in qs]).T
    b = func(*(pts @ R).T)
    c = np.linalg.lstsq(A, b, rcond=None)[0]
    assert np.abs(A @ c - b).max() < 1e-10
    return dict(zip(qs, c))
unit = lambda v: np.array(v, float) / np.linalg.norm(v)
def frame(zv, xv, phi=0.0):
    a, c = unit(xv), unit(zv); b = np.cross(c, a)
    return np.array([np.cos(phi)*a + np.sin(phi)*b, -np.sin(phi)*a + np.cos(phi)*b, c])
rt2 = np.sqrt(2)
def claim(k, s, phi=0.0):
    base = {4: {0: -2/3, 3: -2/3*(-s*20*rt2)},
            6: {0: 16/9, 3: 16/9*s*35*rt2/4, 6: 16/9*77/8}}[k]
    out = {q: 0.0 for q in range(-k, k + 1)}
    for q, v in base.items():
        out[q] = v*np.cos(q*phi)
        if q:
            out[-q] = -v*np.sin(q*phi)
    return out
same = lambda a, b: all(abs(a[q] - b[q]) < 1e-9 for q in a)
nfr = 0
for d in itertools.product((1, -1), repeat=3):
    c = unit(d)
    for i in range(3):
        u = np.eye(3)[i]*d[i]
        for s in (1, -1):
            R = frame(c, s*(u - (u @ c)*c)); nfr += 1
            assert all(same(fit(k, Kn[k], R), claim(k, s)) for k in (4, 6))
print("frames tested (diagonal, axis, sign):", nfr)
for phi in (0.37, np.pi/3, np.pi/2):
    R = frame([1, 1, 1], [-1, -1, 2], phi)
    assert all(same(fit(k, Kn[k], R), claim(k, 1, phi)) for k in (4, 6))
Rp, Rm = frame([1, 1, 1], [-1, -1, 2]), frame([1, 1, 1], [1, 1, -2])
R2 = frame([1, 1, 1], [-1, -1, 2], np.pi/2)
for name, R in (("s=+1", Rp), ("s=-1", Rm)):
    a, b = fit(4, Kn[4], R), fit(6, Kn[6], R)
    print(f"{name}: B40/B4={a[0]:.6f} B43/B4={a[3]:.6f} B43/B40={a[3]/a[0]:.6f}")
    print(f"      B60/B6={b[0]:.6f} B63/B6={b[3]:.6f} B66/B6={b[6]:.6f}"
          f" B63/B60={b[3]/b[0]:.6f} B66/B60={b[6]/b[0]:.6f}")
a, b = fit(4, Kn[4], R2), fit(6, Kn[6], R2)
print(f"x twofold: B4,-3/B40={a[-3]/a[0]:.6f} B6,-3/B60={b[-3]/b[0]:.6f} B66/B60={b[6]/b[0]:.6f}")

# extra invariant of T and Th
extra = (x**2 - y**2)*(y**2 - z**2)*(z**2 - x**2)
assert lap(extra) == 0
ce = fit(6, sp.lambdify((x, y, z), extra, 'numpy'), Rp)
nonzero = [q for q in ce if abs(ce[q]) > 1e-9]
assert nonzero == [-6, -3]
print("T/Th extra term in s=+1 frame, nonzero q:", nonzero)

# point-charge clusters: rank-k part of the potential is sum_j P_k(n.n_j)
vecs = [v for v in itertools.product((-1, 0, 1), repeat=3) if any(v)]
shell = lambda n: [unit(v) for v in vecs if np.count_nonzero(v) == n]
clusters = {"octahedron": shell(1), "cuboctahedron": shell(2), "cube": shell(3),
            "tetrahedron": [v for v in shell(3) if np.prod(v) > 0]}
def wyb(k, q, sites, R):   # coefficient of C_{k,-q}
    tot = 0
    for v in sites:
        a_, b_, c_ = R @ v
        tot += (-1)**q*np.sqrt(factorial(k - q)/factorial(k + q))*lpmv(q, k, np.clip(c_, -1, 1)) \
               * np.exp(1j*q*np.arctan2(b_, a_))
    return tot
for name, sites in clusters.items():
    sums = []
    for k, rat in ((4, 5), (6, -21)):
        pot = lambda X, Y, Z: sum(eval_legendre(k, X*v[0] + Y*v[1] + Z*v[2]) for v in sites)
        c4, c3 = fit(k, pot, np.eye(3)), fit(k, pot, Rp)
        assert abs(c4[4]/c4[0] - rat) < 1e-9
        assert same({q: c3[q]/c4[0] for q in c3}, claim(k, 1))
        sums += [wyb(k, 0, sites, np.eye(3)).real, wyb(k, 0, sites, Rp).real]
    print(f"{name}: sum P4 {sums[0]:.5f} -> {sums[1]:.5f}; sum P6 {sums[2]:.5f} -> {sums[3]:.5f}")
    W = [wyb(k, q, sites, Rp)/wyb(k, 0, sites, Rp) for k, q in ((4, 3), (6, 3), (6, 6))]
    assert np.allclose(W, [-np.sqrt(10/7), np.sqrt(210)/24, np.sqrt(231)/24], atol=1e-7)
    inv = []
    for k, val in ((4, 12/7), (6, 8)):
        for R in (np.eye(3), Rp):
            inv.append(sum((2 if q else 1)*abs(wyb(k, q, sites, R))**2 for q in range(k + 1))
                       / abs(wyb(k, 0, sites, np.eye(3)))**2)
            assert abs(inv[-1] - val) < 1e-7
print("Wybourne ratios s=+1 (43/40, 63/60, 66/60):", np.round(np.real(W), 6))
print("invariant sum|Bkq|^2/|Bk0 fourfold|^2 (k=4,4,6,6):", np.round(inv, 6))

# operators
def spin(J):
    m = np.arange(J, -J - 1, -1)
    Jp = np.diag(np.sqrt(J*(J + 1) - m[1:]*(m[1:] + 1)), 1).astype(complex)
    return np.array([(Jp + Jp.T)/2, (Jp - Jp.T)/2j, np.diag(m).astype(complex)])
def stevens(J, V):   # explicit operator forms from a vector of three matrices
    mp = np.linalg.matrix_power
    X, Z, P, M, I = J*(J + 1), V[2], V[0] + 1j*V[1], V[0] - 1j*V[1], np.eye(len(V[0]))
    O = {(4, 0): 35*mp(Z, 4) + (25 - 30*X)*Z@Z + (3*X*X - 6*X)*I,
         (6, 0): 231*mp(Z, 6) + (735 - 315*X)*mp(Z, 4) + (105*X*X - 525*X + 294)*Z@Z
                 + (-5*X**3 + 40*X*X - 60*X)*I}
    F = {(4, 3): Z, (4, 4): I, (6, 3): 11*mp(Z, 3) - (3*X + 59)*Z,
         (6, 4): 11*Z@Z - (X + 38)*I, (6, 6): I}
    for (k, q), f in F.items():
        for sq, L in ((q, mp(P, q) + mp(M, q)), (-q, -1j*(mp(P, q) - mp(M, q)))):
            O[k, sq] = (f@L + L@f)/4
    return O
def symmetrise(f, V):
    @lru_cache(None)
    def words(a_, b_, c_):
        if min(a_, b_, c_) < 0:
            return np.zeros_like(V[0])
        if a_ + b_ + c_ == 0:
            return np.eye(len(V[0]), dtype=complex)
        return V[0]@words(a_ - 1, b_, c_) + V[1]@words(a_, b_ - 1, c_) + V[2]@words(a_, b_, c_ - 1)
    return sum(float(c)*words(*e)*np.prod([factorial(n) for n in e])/factorial(sum(e))
               for e, c in sp.Poly(f, x, y, z).terms())
close = lambda A, B: np.abs(A - B).max() < 1e-9*np.abs(B).max()
Rr = frame(rng.normal(size=3), [1, 0, 0]); Rr = frame(Rr[2], Rr[1])
prot = sp.expand(p[6, 3].subs(dict(zip((x, y, z), sp.Matrix(Rr)*sp.Matrix([x, y, z]))), simultaneous=True))
for J in (3, 3.5, 4, 7.5):
    V = spin(J); O = stevens(J, V)
    assert all(close(symmetrise(p[key], V), O[key]) for key in O)
    assert close(symmetrise(prot, V), symmetrise(p[6, 3], np.einsum('ij,jab->iab', Rr, V)))
    cub = {4: O[4, 0] + 5*O[4, 4], 6: O[6, 0] - 21*O[6, 4]}
    for s, phi in ((1, 0.0), (-1, 0.0), (1, 0.37), (1, np.pi/2)):
        R = frame([1, 1, 1], [-s, -s, 2*s], phi)
        On = stevens(J, np.einsum('ij,jab->iab', R, V))
        for k in (4, 6):
            cl = claim(k, s, phi)
            assert close(sum(cl[q]*On[k, q] for q in cl if (k, q) in On), cub[k])

# worked example, J = 7/2, model parameters in meV
J, B4, B6 = 3.5, 0.1, 0.001
O = {key: v.real for key, v in stevens(J, spin(J)).items() if key[1] >= 0}
b4, b6 = 60*B4, 1260*B6
print(f"J=7/2: B4={B4} meV B6={B6} meV b4={b4:.3f} meV b6={b6:.3f} meV")
print("O40/60 for m=7/2..1/2:", np.round(np.diag(O[4, 0])[:4]/60, 6))
print("O60/1260 for m=7/2..1/2:", np.round(np.diag(O[6, 0])[:4]/1260, 6))
print(f"<7/2|O44|-1/2>={O[4,4][0,4]:.4f} <5/2|O44|-3/2>={O[4,4][1,5]:.4f}")
print(f"<7/2|O64|-1/2>={O[6,4][0,4]:.4f} <5/2|O64|-3/2>={O[6,4][1,5]:.4f}")
H4 = B4*(O[4, 0] + 5*O[4, 4]) + B6*(O[6, 0] - 21*O[6, 4])
for lab, i, j in (("{7/2,-1/2}", 0, 4), ("{5/2,-3/2}", 1, 5)):
    print(f"fourfold block {lab}: diag {H4[i,i]:.4f} {H4[j,j]:.4f} off {H4[i,j]:.4f} meV")
c4, c6 = claim(4, 1), claim(6, 1)
B40, B43, B60, B63, B66 = B4*c4[0], B4*c4[3], B6*c6[0], B6*c6[3], B6*c6[6]
print(f"threefold s=+1: B40={B40:.6f} B43={B43:.6f} meV")
print(f"   B60={B60:.7f} B63={B63:.7f} B66={B66:.7f} meV")
print(f"<7/2|O43|1/2>={O[4,3][0,3]:.4f} <1/2|O43|-5/2>={O[4,3][3,6]:.4f}")
print(f"<7/2|O63|1/2>={O[6,3][0,3]:.4f} <1/2|O63|-5/2>={O[6,3][3,6]:.4f} <7/2|O66|-5/2>={O[6,6][0,6]:.4f}")
Ht = lambda u, v: B40*O[4, 0] + u*B43*O[4, 3] + B60*O[6, 0] + v*B63*O[6, 3] + B66*O[6, 6]
H3 = Ht(1, 1)
blk = H3[np.ix_([0, 3, 6], [0, 3, 6])]
for row, lab in zip(blk, ("7/2", "1/2", "-5/2")):
    print(f"threefold block row {lab}:", np.round(row, 4), "meV")
G6, G7, G8 = 14*b4 - 20*b6, -18*b4 - 12*b6, 2*b4 + 16*b6
lev = np.sort([G6]*2 + [G7]*2 + [G8]*4)
E4, E3 = np.linalg.eigvalsh(H4), np.linalg.eigvalsh(H3)
assert np.allclose(E4, lev, atol=1e-9) and np.allclose(E3, lev, atol=1e-9)
assert np.allclose(np.linalg.eigvalsh(Ht(-1, -1)), lev, atol=1e-9)
assert np.allclose(np.linalg.eigvalsh(blk), np.sort([G6, G7, G8]), atol=1e-9)
assert np.abs(np.delete(H3[2], 2)).max() < 1e-9 and abs(H3[2, 2] - G8) < 1e-9
print(f"<3/2|H|3/2> threefold = {H3[2,2]:.4f} meV")
print("block eigenvalues:", np.round(np.linalg.eigvalsh(blk), 4), "meV")
print("levels fourfold :", np.round(E4[::2], 4), "meV (each twice)")
print("levels threefold:", np.round(E3[::2], 4), "meV (each twice)")
Ew = np.linalg.eigvalsh(Ht(-1, 1))
assert np.abs(Ew - lev).max() > 1.0 and np.diff(Ew[::2]).min() > 1e-3
print("B43 flipped alone:", np.round(Ew[::2], 4), "meV (each twice)")
cm = sc.e*1e-3/(sc.h*sc.c*100)
print(f"1 meV = {cm:.5f} cm^-1")
for lab, e in (("Gamma7", E3[0]), ("Gamma8", E3[2]), ("Gamma6", E3[6])):
    print(f"{lab}: {e:.4f} meV; above ground {e-E3[0]:.4f} meV = {(e-E3[0])*cm:.1f} cm^-1")
print("all assertions hold")
```

Output:

```
invariants k=2,4,6: group O [0 1 1]  group T [0 1 2]
[111] : K4 = -16/3  K6 = 256/9  new coords [0, 0, 1]
   p40,p43,p60,p63,p66 = [8, 0, 16, 0, 0]
new y axis : K4 = -2  K6 = -26  new coords [0, 1, 0]
   p40,p43,p60,p63,p66 = [3, 0, -5, 0, -1]
[001] : K4 = 8  K6 = 16  new coords [sqrt(6)/3, 0, sqrt(3)/3]
   p40,p43,p60,p63,p66 = [-28/9, 2*sqrt(2)/9, 32/9, 4*sqrt(2)/27, 8/27]
frames tested (diagonal, axis, sign): 48
s=+1: B40/B4=-0.666667 B43/B4=18.856181 B43/B40=-28.284271
      B60/B6=1.777778 B63/B6=21.998878 B66/B6=17.111111 B63/B60=12.374369 B66/B60=9.625000
s=-1: B40/B4=-0.666667 B43/B4=-18.856181 B43/B40=28.284271
      B60/B6=1.777778 B63/B6=-21.998878 B66/B6=17.111111 B63/B60=-12.374369 B66/B60=9.625000
x twofold: B4,-3/B40=-28.284271 B6,-3/B60=12.374369 B66/B60=-9.625000
T/Th extra term in s=+1 frame, nonzero q: [-6, -3]
octahedron: sum P4 3.50000 -> -2.33333; sum P6 0.75000 -> 1.33333
cuboctahedron: sum P4 -1.75000 -> 1.16667; sum P6 -2.43750 -> -4.33333
cube: sum P4 -3.11111 -> 2.07407; sum P6 1.77778 -> 3.16049
tetrahedron: sum P4 -1.55556 -> 1.03704; sum P6 0.88889 -> 1.58025
Wybourne ratios s=+1 (43/40, 63/60, 66/60): [-1.195229  0.603807  0.633279]
invariant sum|Bkq|^2/|Bk0 fourfold|^2 (k=4,4,6,6): [1.714286 1.714286 8.       8.      ]
J=7/2: B4=0.1 meV B6=0.001 meV b4=6.000 meV b6=1.260 meV
O40/60 for m=7/2..1/2: [  7. -13.  -3.   9.]
O60/1260 for m=7/2..1/2: [ 1. -5.  9. -5.]
<7/2|O44|-1/2>=70.9930 <5/2|O44|-3/2>=103.9230
<7/2|O64|-1/2>=1064.8944 <5/2|O64|-3/2>=-727.4613
fourfold block {7/2,-1/2}: diag 43.2600 47.7000 off 13.1337 meV
fourfold block {5/2,-3/2}: diag -84.3000 -6.6600 off 67.2382 meV
threefold s=+1: B40=-0.066667 B43=1.885618 meV
   B60=0.0017778 B63=0.0219989 B66=0.0171111 meV
<7/2|O43|1/2>=35.4965 <1/2|O43|-5/2>=-26.8328
<7/2|O63|1/2>=425.9577 <1/2|O63|-5/2>=563.4891 <7/2|O66|-5/2>=952.4705
threefold block row 7/2: [-25.76    76.3034  16.2978] meV
threefold block row 1/2: [ 76.3034 -47.2    -38.2003] meV
threefold block row -5/2: [ 16.2978 -38.2003  40.8   ] meV
<3/2|H|3/2> threefold = 32.1600 meV
block eigenvalues: [-123.12   32.16   58.8 ] meV
levels fourfold : [-123.12   32.16   32.16   58.8 ] meV (each twice)
levels threefold: [-123.12   32.16   32.16   58.8 ] meV (each twice)
B43 flipped alone: [-117.682    10.0182   32.16     75.5038] meV (each twice)
1 meV = 8.06554 cm^-1
Gamma7: -123.1200 meV; above ground 0.0000 meV = 0.0 cm^-1
Gamma8: 32.1600 meV; above ground 155.2800 meV = 1252.4 cm^-1
Gamma6: 58.8000 meV; above ground 181.9200 meV = 1467.3 cm^-1
all assertions hold
```
